# Why two radial functions per l do not double the LAPW basis: a program that tests the result

```python
"""LAPW: two radial functions per l do not double the basis.
Result under test: matching value and slope at the sphere fixes both radial
coefficients (a, b) of each plane wave, so N plane waves give N functions.
u = normalized radial solution at energy E_l, ud = its energy derivative,
R = sphere radius, K = k+G, M = number of (l,m) channels.
Model: simple cubic crystal, V = -V0 (1-(r/R)^2)^2 in the sphere, 0 outside.
Hartree atomic units. Sphere functions carry i^l, so all matrices are real.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.linalg import eigh, null_space
from scipy.special import lpmv, spherical_jn

CELL, R, V0, LMAX, KMAX = 6.0, 2.5, 2.0, 10, 3.0
K_FRACTION = np.array([0.1, 0.2, 0.3])
VOLUME, UNIT = CELL**3, 2 * pi / CELL
M = (LMAX + 1)**2
L_OF = np.array([l for l in range(LMAX + 1) for _ in range(2 * l + 1)])

# Radial Gauss grid; the last point is the sphere boundary with zero weight.
nodes, gauss = np.polynomial.legendre.leggauss(60)
X = np.append((nodes + 1) / 2, 1.0)
W = np.append(gauss * R / 2, 0.0)
RAD = R * X
POT = -V0 * (1 - X**2)**2


def radial(l, energy):
    """Return u and ud, each as an array (value, r-derivative) on the grid."""
    c, d = [0.0, 0.0, 1.0], [0.0, 0.0, 0.0]
    for n in range(1, 45):
        f = 2 * R**2 / (2 * n * (2 * n + 2 * l + 1))
        new_c = f * (-(V0 + energy) * c[-1] + 2 * V0 * c[-2] - V0 * c[-3])
        new_d = f * (-(V0 + energy) * d[-1] + 2 * V0 * d[-2] - V0 * d[-3]
                     - c[-1])
        c.append(new_c)
        d.append(new_d)
    c, d = np.array(c[2:]), np.array(d[2:])
    p = l + 2.0 * np.arange(len(c))
    value = X[:, None]**p
    slope = p * X[:, None]**(p - 1) / R
    raw = np.array([value @ c, slope @ c])
    raw_dot = np.array([value @ d, slope @ d])
    norm = sqrt(np.sum(W * RAD**2 * raw[0]**2))
    u = raw / norm
    ud = raw_dot / norm
    ud = ud - u * np.sum(W * RAD**2 * u[0] * ud[0])
    return u, ud


def harmonics(vectors):
    """Real spherical harmonics, one row per (l,m), one column per vector."""
    v = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    phi = np.arctan2(v[:, 1], v[:, 0])
    rows = []
    for l in range(LMAX + 1):
        for m in range(-l, l + 1):
            q = abs(m)
            norm = sqrt((2*l + 1) / (4*pi) * factorial(l-q) / factorial(l+q))
            ang = 1.0
            if m > 0:
                ang = sqrt(2) * np.cos(q * phi)
            elif m < 0:
                ang = sqrt(2) * np.sin(q * phi)
            rows.append(norm * lpmv(q, l, v[:, 2]) * ang)
    return np.array(rows)


def wave_set(cutoff):
    t = np.arange(-9, 10)
    n = np.array(np.meshgrid(t, t, t, indexing="ij")).reshape(3, -1).T
    k = UNIT * (n + K_FRACTION)
    length = np.linalg.norm(k, axis=1)
    order = np.argsort(length, kind="stable")
    order = order[length[order] <= cutoff]
    return n[order], k[order]


def reference(cutoff):
    """Lowest energy from plane waves alone, without any sphere functions."""
    n, k = wave_set(cutoff)
    sq = np.sum(n**2, axis=1)
    n2 = np.rint(sq[:, None] + sq[None, :] - 2.0 * (n @ n.T)).astype(int)
    q = UNIT * np.sqrt(np.arange(n2.max() + 1))
    table = 4 * pi * (spherical_jn(0, q[:, None] * RAD)
                      @ (W * RAD**2 * POT)) / VOLUME
    h = table[n2] + np.diag(np.sum(k**2, axis=1) / 2)
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0], len(n)


eps_coarse, _ = reference(5.8)
eps_ref, n_ref = reference(7.0)
assert abs(eps_coarse - eps_ref) < 1e-5

_, KV = wave_set(KMAX)
KL = np.linalg.norm(KV, axis=1)
N = len(KV)
Y_K = harmonics(KV)
PREF = 4 * pi / sqrt(VOLUME)
PW_VALUE = PREF * Y_K * spherical_jn(L_OF[:, None], KL * R)
PW_SLOPE = PREF * Y_K * KL * spherical_jn(L_OF[:, None], KL * R, True)

# Interstitial overlap and kinetic energy of the plane waves.
Q = np.linalg.norm(KV[:, None] - KV[None], axis=2) * R
safe = np.where(Q > 1e-9, Q, 1.0)
form = np.where(Q > 1e-9, spherical_jn(1, safe) / safe, 1 / 3)
S_INT = np.eye(N) - 4 * pi * R**3 / VOLUME * form
H_INT = 0.5 * (KV @ KV.T) * S_INT


def unmatched_space(sets):
    """Plane waves outside, free radial functions inside, and the conditions."""
    size = N + sum((2 * l + 1) * len(sets[l]) for l in range(LMAX + 1))
    h, s = np.zeros((size, size)), np.zeros((size, size))
    value, slope = np.zeros((M, size)), np.zeros((M, size))
    h[:N, :N], s[:N, :N] = H_INT, S_INT
    value[:, :N], slope[:, :N] = PW_VALUE, PW_SLOPE
    pos = N
    for i, l in enumerate(L_OF):
        f = np.array([g[0] for g in sets[l]])
        df = np.array([g[1] for g in sets[l]])
        block = slice(pos, pos + len(f))
        s[block, block] = (f * W * RAD**2) @ f.T
        h[block, block] = ((df * W * RAD**2 / 2) @ df.T
                           + (f * W * (RAD**2 * POT + l*(l+1)/2)) @ f.T)
        value[i, block], slope[i, block] = -f[:, -1], -df[:, -1]
        pos += len(f)
    return h, s, value, slope


def solve(h, s, basis):
    e, v = eigh(basis.T @ h @ basis, basis.T @ s @ basis)
    return e, basis @ v[:, 0]


E_MAIN = -0.4
pairs = [radial(l, E_MAIN) for l in range(LMAX + 1)]

# Energy derivative against finite differences, and the Wronskian.
step = 1e-4
wronskians = []
for l, (u, ud) in enumerate(pairs):
    numeric = (radial(l, E_MAIN + step)[0]
               - radial(l, E_MAIN - step)[0]) / (2 * step)
    assert np.max(np.abs(numeric - ud)) < 1e-6
    wronskians.append(u[0, -1] * ud[1, -1] - u[1, -1] * ud[0, -1])
assert np.allclose(wronskians, -2 / R**2, atol=1e-9)

# Closed formulas for the matching coefficients of every plane wave.
ub = np.array([pairs[l][0][:, -1] for l in L_OF])
db = np.array([pairs[l][1][:, -1] for l in L_OF])
a = -R**2 / 2 * (PW_VALUE * db[:, 1:] - PW_SLOPE * db[:, :1])
b = -R**2 / 2 * (ub[:, :1] * PW_SLOPE - ub[:, 1:] * PW_VALUE)

# The same coefficients from surface quadrature of an actual plane wave.
ct, wt = np.polynomial.legendre.leggauss(30)
ph = 2 * pi * np.arange(60) / 60
CT, PH = [g.ravel() for g in np.meshgrid(ct, ph, indexing="ij")]
ST = np.sqrt(1 - CT**2)
normal = np.array([ST * np.cos(PH), ST * np.sin(PH), CT]).T
surface = harmonics(normal) * np.repeat(wt, 60) * 2 * pi / 60
last = N - 1
proj = normal @ KV[last]
wave = np.exp(1j * R * proj) / sqrt(VOLUME)
moments = np.array([surface @ wave, surface @ (1j * proj * wave)]).T
moments = moments / (1j**L_OF)[:, None]
direct = np.array([np.linalg.solve(np.array([ub[i], db[i]]).T, moments[i])
                   for i in range(M)])
assert np.allclose(direct[:, 0], a[:, last], atol=1e-9)
assert np.allclose(direct[:, 1], b[:, last], atol=1e-9)
d_ratio = (direct[L_OF == 2, 1] / direct[L_OF == 2, 0]).real
assert np.ptp(d_ratio) < 1e-7 * np.max(np.abs(d_ratio))

# Dimension from the null space of the conditions; energies by two roads.
H, S, VAL, SLO = unmatched_space(pairs)
matched = null_space(np.vstack([VAL, SLO]))
assert matched.shape[1] == N
e_null, _ = solve(H, S, matched)
closed = np.zeros((N + 2 * M, N))
closed[:N] = np.eye(N)
closed[N::2], closed[N + 1::2] = a, b
e_closed, _ = solve(H, S, closed)
assert np.allclose(e_null[:10], e_closed[:10], atol=1e-8)
s_min = eigh(closed.T @ S @ closed, eigvals_only=True)[0]
assert s_min > 1e-10
eps_lapw = e_closed[0]
assert abs(eps_lapw - eps_ref) < 2e-3

# Release the slope conditions, then all conditions.
kinked = null_space(VAL)
assert kinked.shape[1] == N + M
eps_kinked = solve(H, S, kinked)[0][0]
assert eps_ref - 1e-4 < eps_kinked <= eps_lapw + 1e-9
eps_free = eigh(H, S, eigvals_only=True)[0]
assert eps_free < eps_ref - 1e-3

# Three energy parameters: adaptive B/A, and APW with u alone.
table = []
for energy in (-0.2, -0.4, -0.8):
    two = [radial(l, energy) for l in range(LMAX + 1)]
    h, s, val, slo = unmatched_space(two)
    e2, vec = solve(h, s, null_space(np.vstack([val, slo])))
    h, s, val, _ = unmatched_space([t[:1] for t in two])
    one_basis = null_space(val)
    assert one_basis.shape[1] == N
    e1 = solve(h, s, one_basis)[0][0]
    ratio, delta = vec[N + 1] / vec[N], e2[0] - energy
    # The relation is first order in delta; the rest is basis truncation.
    assert abs(ratio - delta) < 1.5 * delta**2 + 0.02
    table.append((energy, ratio, delta, e1 - eps_ref, e2[0] - eps_ref))
assert table[0][3] > 3 * abs(table[0][4])

# A misplaced s energy parameter, cured by one local orbital.
E_BAD = 1.0
bad = [radial(0, E_BAD)] + pairs[1:]
h, s, val, slo = unmatched_space(bad)
err_bad = solve(h, s, null_space(np.vstack([val, slo])))[0][0] - eps_ref
with_lo = [bad[0] + (pairs[0][0],)] + pairs[1:]
h, s, val, slo = unmatched_space(with_lo)
lo_basis = null_space(np.vstack([val, slo]))
assert lo_basis.shape[1] == N + 1
err_lo = solve(h, s, lo_basis)[0][0] - eps_ref
assert abs(err_lo) < 0.3 * err_bad

print(f"cell edge {CELL} bohr, sphere radius {R} bohr")
print(f"well depth V0 {V0} hartree, lmax {LMAX}")
print("k point in units of 2 pi/cell edge:", K_FRACTION)
print(f"plane-wave cutoff {KMAX} 1/bohr, R*cutoff {R*KMAX:.2f}")
print(f"reference: {n_ref} plane waves, energy {eps_ref:.6f} hartree")
print(f"reference change from smaller cutoff {eps_coarse-eps_ref:.1e} hartree")
print(f"plane waves N {N}, channels M {M}")
print(f"unknowns N+2M {H.shape[0]}, matching conditions 2M {2*M}")
print(f"LAPW dimension from null space {matched.shape[1]}")
print(f"smallest LAPW overlap eigenvalue {s_min:.3e}")
print(f"l=0, E_l={E_MAIN} hartree, boundary values in atomic units:")
print(f"  u {ub[0,0]:.5f}, u' {ub[0,1]:.5f}")
print(f"  ud {db[0,0]:.5f}, ud' {db[0,1]:.5f}")
print(f"  Wronskian u ud'-u' ud {wronskians[0]:.6f}, -2/R^2 {-2/R**2:.6f}")
print("fixed b/a of single plane waves, l=0:")
for g in (0, N // 4, N // 2, N - 1):
    print(f"  |K| {KL[g]:.4f} 1/bohr: b/a {b[0,g]/a[0,g]:.4f} hartree")
print(f"l=2, longest K: b/a for five m {d_ratio.min():.6f} to "
      f"{d_ratio.max():.6f} hartree")
print("lowest eigenstate, l=0 (hartree):")
for energy, ratio, delta, _, _ in table:
    print(f"  E_l {energy:.1f}: B/A {ratio:.4f}, eps-E_l {delta:.4f}")
print("energy errors against reference (millihartree), both dimension N:")
for energy, _, _, err1, err2 in table:
    print(f"  E_l {energy:.1f}: u only {1e3*err1:.4f}, LAPW {1e3*err2:.4f}")
print(f"LAPW energy at E_l={E_MAIN}: {eps_lapw:.6f} hartree")
print(f"slopes released: dimension {kinked.shape[1]}, "
      f"energy {eps_kinked:.6f} hartree")
print(f"nothing matched: dimension {H.shape[0]}, "
      f"energy {eps_free:.6f} hartree")
print(f"misplaced E_0={E_BAD} hartree: dimension {N}, "
      f"error {1e3*err_bad:.4f} millihartree")
print(f"with one s local orbital: dimension {lo_basis.shape[1]}, "
      f"error {1e3*err_lo:.4f} millihartree")
print("PASS")
```

Printed output:

```
cell edge 6.0 bohr, sphere radius 2.5 bohr
well depth V0 2.0 hartree, lmax 10
k point in units of 2 pi/cell edge: [0.1 0.2 0.3]
plane-wave cutoff 3.0 1/bohr, R*cutoff 7.50
reference: 1248 plane waves, energy -0.516646 hartree
reference change from smaller cutoff 1.5e-07 hartree
plane waves N 98, channels M 121
unknowns N+2M 340, matching conditions 2M 242
LAPW dimension from null space 98
smallest LAPW overlap eigenvalue 2.195e-03
l=0, E_l=-0.4 hartree, boundary values in atomic units:
  u -0.00412, u' -0.28345
  ud -1.14156, ud' -0.86894
  Wronskian u ud'-u' ud -0.320000, -2/R^2 -0.320000
fixed b/a of single plane waves, l=0:
  |K| 0.3918 1/bohr: b/a -0.2770 hartree
  |K| 1.8556 1/bohr: b/a -0.2432 hartree
  |K| 2.3742 1/bohr: b/a -0.0355 hartree
  |K| 2.9877 1/bohr: b/a 5.0760 hartree
l=2, longest K: b/a for five m 1.421558 to 1.421558 hartree
lowest eigenstate, l=0 (hartree):
  E_l -0.2: B/A -0.4024, eps-E_l -0.3055
  E_l -0.4: B/A -0.1183, eps-E_l -0.1164
  E_l -0.8: B/A 0.3376, eps-E_l 0.2864
energy errors against reference (millihartree), both dimension N:
  E_l -0.2: u only 578.0644, LAPW 11.1593
  E_l -0.4: u only 120.3573, LAPW 0.1998
  E_l -0.8: u only 318.1822, LAPW 3.0072
LAPW energy at E_l=-0.4: -0.516446 hartree
slopes released: dimension 219, energy -0.516535 hartree
nothing matched: dimension 340, energy -0.659997 hartree
misplaced E_0=1.0 hartree: dimension 98, error 599.9141 millihartree
with one s local orbital: dimension 99, error 1.9764 millihartree
PASS
```
